# Atomic constants in PAW core-level shifts and absolute binding energies

A valence-only PAW calculation can describe an atom with a missing core electron if that atom is given a core-hole dataset, that is, a frozen core generated from an atom with the same hole. The total energies such a code prints leave out part of the core energy. This problem asks when that part matters and how to supply it.

**Conventions.** Formulae are in hartree atomic units and results in eV. Electron densities \(n\) are positive, and \((f|g)=\iint f(\mathbf r)g(\mathbf r')/|\mathbf r-\mathbf r'|\,d\mathbf r\,d\mathbf r'\). Atom \(a\) at \(\mathbf R_a\) has nuclear charge \(Z_a\) and a frozen, spherical core density \(n_c^a\) holding \(N_a\) electrons; \(q_a=Z_a-N_a\). Cores of different atoms do not overlap, valence orbitals are orthogonal to them, and the exchange-correlation functional is semilocal. An asterisk marks the core-hole dataset. The geometry is fixed.

## (a) Which energy belongs to one core alone?

Split the all-electron energy into a part fixed by each dataset and a remainder that a valence code must evaluate.

**Solution.** The Kohn–Sham energy is

\[
E_{\rm AE}=T+\tfrac12(n|n)-\sum_a Z_a\!\int\!\frac{n(\mathbf r)}{|\mathbf r-\mathbf R_a|}d\mathbf r+\sum_{a<b}\frac{Z_aZ_b}{R_{ab}}+E_{xc}[n].
\]

Insert \(n=n_v+\sum_a n_c^a\). Core and valence orbitals are mutually orthogonal, so the kinetic energy is a sum, \(T=T_v+\sum_aT_c^a\). The Hartree term becomes

\[
\tfrac12(n|n)=\tfrac12(n_v|n_v)+\sum_a(n_v|n_c^a)+\tfrac12\sum_a(n_c^a|n_c^a)+\sum_{a<b}(n_c^a|n_c^b).
\]

The terms containing one core and its own nucleus are

\[
K_a=T_c^a+\tfrac12(n_c^a|n_c^a)-Z_a\int\frac{n_c^a(\mathbf r)}{|\mathbf r-\mathbf R_a|}d\mathbf r .
\]

They depend on the dataset and on nothing else. The terms joining two different atoms do depend on the geometry. By Gauss's law a spherical core acts outside itself as a point charge, so these terms add up to

\[
\frac{Z_aZ_b-Z_aN_b-N_aZ_b+N_aN_b}{R_{ab}}=\frac{q_aq_b}{R_{ab}} .
\]

With \(v_a(\mathbf r)=-Z_a/|\mathbf r-\mathbf R_a|+\int n_c^a(\mathbf r')/|\mathbf r-\mathbf r'|\,d\mathbf r'\), the potential of nucleus and core, the remainder is

\[
E_{\rm code}=T_v+\tfrac12(n_v|n_v)+\sum_a\int n_vv_a\,d\mathbf r+E_{xc}[n]+\sum_{a<b}\frac{q_aq_b}{R_{ab}},
\]

\[
E_{\rm AE}=E_{\rm code}+\sum_aK_a. \tag{1}
\]

\(E_{xc}\) is not additive in core and valence densities, so all of it stays in \(E_{\rm code}\). If a code subtracts a further fixed number \(c_a\) per dataset, for instance \(E_{xc}[n_c^a]\), then \(K_a\) is replaced by \(K_a+c_a\) and (1) keeps its form.

## (b) Does the PAW transformation change the constant?

PAW replaces the nodal orbitals and the sharp core charge by smooth ones and corrects the energy inside atomic spheres. Show that, for complete partial waves and non-overlapping spheres, this leaves (1) intact.

**Solution.** A valence orbital is \(\psi=\tilde\psi+\sum_i(\phi_i-\tilde\phi_i)\langle\tilde p_i|\tilde\psi\rangle\). Outside the spheres \(\psi=\tilde\psi\). Inside sphere \(a\), completeness makes \(\tilde\psi\) equal to its expansion in \(\tilde\phi_i\), and \(\psi\) equal to the same expansion in \(\phi_i\). The kinetic energy, written as \(\tfrac12\int|\nabla\psi|^2\), and the semilocal \(E_{xc}\) are integrals over space. Each is therefore the smooth integral over all space, plus the true integral in each sphere, minus the smooth integral there.

The Coulomb energy is non-local and needs its own argument. Let \(\rho\) be the total charge, counted positive for electrons and including the nuclei. Let \(\tilde\rho\) be the smooth charge, made of the smooth valence density, compensation charges and smooth core charges. Inside sphere \(a\) they equal \(\rho^a\) and \(\tilde\rho^a\), so

\[
\rho=\tilde\rho+\sum_a\Delta^a,\qquad \Delta^a=\rho^a-\tilde\rho^a .
\]

The compensation charges are chosen so that every multipole moment of \(\Delta^a\) vanishes. Its potential is then zero outside sphere \(a\). Hence \((\Delta^a|\Delta^b)=0\) for \(a\ne b\), and \((\tilde\rho|\Delta^a)=(\tilde\rho^a|\Delta^a)\), because only the part of \(\tilde\rho\) inside the sphere meets a non-zero potential. Therefore

\[
\tfrac12(\rho|\rho)=\tfrac12(\tilde\rho|\tilde\rho)+\sum_a\left[(\tilde\rho^a|\Delta^a)+\tfrac12(\Delta^a|\Delta^a)\right]
=\tfrac12(\tilde\rho|\tilde\rho)+\sum_a\left[\tfrac12(\rho^a|\rho^a)-\tfrac12(\tilde\rho^a|\tilde\rho^a)\right].
\]

The last step inserts \(\Delta^a=\rho^a-\tilde\rho^a\): the cross terms \((\tilde\rho^a|\rho^a)\) cancel, and \(-1+\tfrac12=-\tfrac12\) remains for \((\tilde\rho^a|\tilde\rho^a)\). The infinite self-energy of each point nucleus is dropped throughout.

The whole energy thus has the PAW form \(\tilde E+\sum_a(E^a-\tilde E^a)\). The energy of the core with itself and its nucleus sits in \(E^a\), as the same \(K_a\) as before. Leaving it out gives \(E_{\rm code}\), whatever shape the smooth core charge has.

A model with Gaussian charges tests the electrostatic part for cores of two and of one electron. The interaction of the core with a valence cloud and a distant ion, at several distances, is reproduced by smoothing plus the sphere correction to about \(5\times10^{-12}\) hartree.

## (c) What survives in a shift between two sites?

Atoms \(i\) and \(j\) are of the same species in the same system. Find the difference of their final-state binding energies.

**Solution.** Let \(E(0)\) be the energy without a hole and \(E(i)\) the energy with a core hole at \(i\), all valence electrons having relaxed. The removed electron rests at the vacuum level, which is the zero of energy. With positive binding energies,

\[
E_B(i)=E_{\rm AE}(i)-E_{\rm AE}(0).
\]

Apply (1) to both energies. With the hole, the constants are \(K^*+\sum_{a\ne i}K_a\); without it, \(K+\sum_{a\neq i}K_a\). The spectators cancel:

\[
E_B(i)=E_{\rm code}(i)-E_{\rm code}(0)+(K^*-K). \tag{2}
\]

The bracket contains no site label. Subtracting the same expression for \(j\) gives

\[
E_B(i)-E_B(j)=E_{\rm code}(i)-E_{\rm code}(j). \tag{3}
\]

The ground-state energy has cancelled as well. If the electron goes to a reservoir at energy \(\mu\), a term \(+\mu\) appears in (2) and cancels in (3) when both sites use the same \(\mu\). For sites in two different systems \(K^*-K\) still cancels, but each system keeps its own \(E_{\rm code}(0)\), and a common energy reference is needed. In periodic cells, the charged-cell corrections must be equal or be applied.

Not every core contribution cancels. The hole raises \(q_i\) by one and changes the ion-ion energy by

\[
\sum_{b\ne i}\frac{(q_i+1)q_b-q_iq_b}{R_{ib}}=\sum_{b\ne i}\frac{q_b}{R_{ib}},
\]

which depends on the site and belongs in \(E_{\rm code}\). Equation (3) also fails if the two sites use different datasets, since then two different brackets \(K^*-K\) are subtracted.

## (d) What must be added for an absolute binding energy?

Find \(K^*-K\) from atomic calculations. Treat a code that prints \(E_{\rm code}\) and one that prints energies relative to its reference atoms.

**Solution.** Equation (1) also holds for the isolated atom that generated each dataset. There the frozen core is the relaxed core, so \(E_{\rm AE}\) is the ordinary self-consistent all-electron energy:

\[
K=E_{\rm AE}^{\rm at}-E_{\rm code}^{\rm at},\qquad K^*=E_{\rm AE}^{\rm at*}-E_{\rm code}^{\rm at*}.
\]

Subtraction gives

\[
K^*-K=\left[E_{\rm AE}^{\rm at*}-E_{\rm AE}^{\rm at}\right]-\left[E_{\rm code}^{\rm at*}-E_{\rm code}^{\rm at}\right]. \tag{4}
\]

An atom-referenced code prints \(\bar E=E_{\rm code}-\sum_aE_{\rm code}^{{\rm at},a}\). Its spectator references cancel, so

\[
\bar E(i)-\bar E(0)=E_{\rm code}(i)-E_{\rm code}(0)-\left[E_{\rm code}^{\rm at*}-E_{\rm code}^{\rm at}\right].
\]

Inserting (4) in (2) and using this line,

\[
E_B(i)=\bar E(i)-\bar E(0)+\left[E_{\rm AE}^{\rm at*}-E_{\rm AE}^{\rm at}\right]. \tag{5}
\]

In this convention the missing term is the all-electron energy difference of the two generating atoms. It must be computed with the same functional, the same treatment of relativity and the same valence configurations as the datasets.

**Oxygen 1s.** Both atoms are spherical with valence \(2s^22p^4\), in non-relativistic, spin-averaged LDA with an uncontracted def2-SVP basis. The all-electron energies are \(-74.41637\) and, with the hole, \(-54.17658\) hartree. The code energies are \(-20.04175\) and \(-24.64047\) hartree. In eV,

\[
K^*-K=550.753-(-125.138)\approx675.89 .
\]

These digits belong to this small basis. In a nearly complete basis (19 s and 12 p even-tempered Gaussians) the all-electron energies are \(-74.473\) and \(-54.252\) hartree, their difference is 550.24 eV and \(K^*-K\) is 676.29 eV, shifts of \(-0.5\) and \(+0.4\) eV. The constant must therefore come from the same atomic calculations that generated the datasets.

A hand estimate makes \(K\) concrete. For \(N\) electrons in a hydrogenic orbital with density \((Z^3/\pi)e^{-2Zr}\), the kinetic and nuclear energies per electron are \(Z^2/2\) and \(-Z^2\). The potential of this unit charge is \(1/r-e^{-2Zr}(Z+1/r)\), so its interaction with itself is

\[
4Z^3\!\int_0^\infty\! r^2e^{-2Zr}\left[\frac1r-e^{-2Zr}\Big(Z+\frac1r\Big)\right]dr
=4Z^3\left[\frac1{4Z^2}-\frac1{32Z^2}-\frac1{16Z^2}\right]=\frac{5Z}{8}.
\]

Hence \(K\approx-NZ^2/2+5N^2Z/16\). For \(Z=8\) this gives \(-54.0\) hartree for \(N=2\) and \(-29.5\) for \(N=1\); the computed constants are \(-54.37\) and \(-29.54\). The one-electron core contains a Hartree self-interaction of about 2.5 hartree. \(K^*\) is therefore not the energy of a real one-electron ion: the exchange-correlation part that partly offsets this term is in \(E_{\rm code}\).

The atomic difference can be checked without subtracting total energies. Let the 1s occupation be \(m\), with the other occupations fixed. The energy is stationary against changes of the normalised orbitals, so only the explicit dependence on \(m\) contributes to its derivative. That is the expectation value of the Kohn–Sham Hamiltonian in the 1s orbital, \(dE/dm=\varepsilon_{1s}(m)\). Thus

\[
E_{\rm AE}^{\rm at*}-E_{\rm AE}^{\rm at}=-\int_1^2\varepsilon_{1s}(m)\,dm .
\]

The integral also gives 550.753 eV.

## (e) How large is the error of freezing the core?

In a molecule the true core differs slightly from the generating atom's core. Find the leading error when a weak potential \(\lambda W\) acts on that atom.

**Solution.** Let \(x\) be a set of parameters for changes of the core orbitals, with \(x=0\) the frozen core, leaving out rotations between orbitals of equal occupation (these change neither the density nor the energy and would make the matrix \(A\) below singular), and let \(G(x,\lambda)\) be the energy after the valence orbitals have relaxed at given \(x\). The generating atom is stationary, so there is no term linear in \(x\) at \(\lambda=0\):

\[
G(x,\lambda)=G(0,\lambda)+\lambda\,b\cdot x+\tfrac12x\cdot Ax+\dots
\]

The relaxed core satisfies \(\lambda b+Ax=0\), so \(x=-\lambda A^{-1}b\), and

\[
G(0,\lambda)-G(x,\lambda)=\lambda^2b\cdot A^{-1}b-\tfrac12\lambda^2b\cdot A^{-1}b=\tfrac12\lambda^2\,b\cdot A^{-1}b+O(\lambda^3).
\]

For a filled core the energy is a minimum, \(A\) is positive, and freezing raises the energy. A core-hole state is stationary but not a minimum, since mixing 2s into the half-empty 1s orbital can lower the energy. Its error is still second order, but its sign is not fixed.

The test takes \(W\) as the nuclear attraction, with \(\lambda=0.002\) and \(0.004\). Doubling \(\lambda\) multiplies the error by 3.997 for the filled core and by 3.993 for the core-hole dataset, close to the expected 4.

The same expansion holds for a small change of the valence occupations, with the change in electron number in place of \(\lambda\). Changes of half an electron or more are too large for the quadratic term alone. Removing half a 2p electron from the filled-core atom gives an error of 0.010 meV, and removing a whole one gives 0.062 meV, a factor of about 6. The weight of the frozen 1s orbital outside the relaxed occupied space grows by the same factor, so the core's response is not proportional to the electron count over this range. The figures depend on the basis: in the nearly complete basis of part (d) they are about 0.006 and 0.05 meV, a factor of about 8. In either basis both errors are far below an meV.

## (f) Apply the results to two oxygen sites

A linear SiO\(_2\) molecule has bonds of 1.50 Å to oxygen A and 1.70 Å to oxygen B. The unequal lengths are chosen to make the sites inequivalent; this is not an optimised structure. Find the O 1s shift and both binding energies, and compare them with relaxed all-electron calculations.

**Solution.** The level of theory is that of part (d). The frozen-core energies are evaluated directly with all-electron valence orbitals, which is the complete-partial-wave limit of PAW from part (b); no plane-wave PAW calculation is involved. They are \(-62.80129\) hartree without a hole, \(-67.68953\) with the hole at A and \(-67.70347\) with it at B. By (3),

\[
E_B(A)-E_B(B)=(-67.68953+67.70347)\times27.2114\ {\rm eV}\approx0.379\ {\rm eV}.
\]

The fully relaxed all-electron shift is 0.382 eV. No atomic constant was used.

The ion-ion term of part (c) can be followed by hand. The O–O distance is common to both holes, so only silicon, with \(q=4\), contributes to the difference. The bonds are 2.8346 and 3.2125 bohr:

\[
4\left(\frac1{2.8346}-\frac1{3.2125}\right)\approx0.166\ {\rm hartree}\approx4.52\ {\rm eV}.
\]

The other terms of \(E_{\rm code}\) contribute about \(-4.14\) eV. The small shift is a difference of large terms, so the changed ionic charge cannot be neglected.

For absolute values, (2) gives

\[
E_B(A)=-133.016+675.890\approx542.87\ {\rm eV},\qquad
E_B(B)=-133.395+675.890\approx542.50\ {\rm eV}.
\]

The atom-referenced route (5) gives the same for A: \(-7.878+550.753\approx542.87\) eV. Adding 550.753 eV to the raw difference \(-133.016\) eV would mix the two conventions and make the result 125.138 eV too small.

The all-electron values are 542.89 and 542.51 eV. The frozen-core results lie 17 and 15 meV below them, and most of this common error cancels in the shift, which is off by about 2 meV. A small part comes from core tails that reach the neighbouring atom, against the assumption in (a). In this basis their electrostatic energy contributes 0.8 meV to the binding energy of A and 0.3 meV to the shift. In the larger def2-TZVP basis these two figures fall about tenfold, to 0.08 and 0.03 meV. They mostly reflect how the small basis describes the outer core tails and should not be read as properties of the real cores. The rest comes from holding the atomic core orbitals fixed in the molecule. It includes core relaxation, the small non-orthogonality of neighbouring cores, and the extra freedom the neighbours' basis functions give a relaxed core; these parts were not separated. For shallow, extended cores both effects need to be checked again, and such states may have to be treated as valence.

These comparisons measure the frozen-core step within one functional and one basis. That basis is not converged: the atomic 1s ionisation energy of part (d) moves by 0.5 eV towards the basis limit, so the absolute binding energies are uncertain by an amount of that order. The basis dependence of the shift and of the 17, 15 and 2 meV differences from the all-electron results was not examined. They do not measure the error relative to experiment: relativity, spin coupling, vibration and the error of LDA are left out, so the absolute energies are not predictions of measured ones. The remaining digits are in the numerical output.

## Numbers as computed

```
bond Si-O(A): 1.50 angstrom
bond Si-O(B): 1.70 angstrom
bond Si-O(A): 2.8346 bohr
bond Si-O(B): 3.2125 bohr
hartree: 27.211386 eV
-- oxygen atom, valence 2s2 2p4
all-electron energy, 1s2: -74.41637 hartree
all-electron energy, 1s1: -54.17658 hartree
code energy, 1s2: -20.04175 hartree
code energy, 1s1: -24.64047 hartree
K ground, direct core formula: -54.37462 hartree
K hole, direct core formula: -29.53611 hartree
all-electron atomic difference: 550.753 eV
same from 1s eigenvalue integral: 550.753 eV
code atomic difference: -125.138 eV
K hole minus K ground: 675.890 eV
-- frozen-core error in the atom
weak potential, parts of nuclear attraction: 0.002, 0.004
1s2 dataset, weaker potential: 5.8109 meV
1s2 dataset, doubled potential: 23.2242 meV
1s2 dataset, ratio: 3.997 (no unit)
1s1 dataset, weaker potential: 2.4597 meV
1s1 dataset, doubled potential: 9.8208 meV
1s1 dataset, ratio: 3.993 (no unit)
1s2 dataset, 0.5 electron removed: 0.0100 meV
1s2 dataset, 1.0 electron removed: 0.0619 meV
1s weight outside relaxed space, 0.5 removed: 7.56e-09
1s weight outside relaxed space, 1.0 removed: 4.65e-08
1s1 dataset, 0.5 electron added: -0.0006 meV
1s1 dataset, 1.0 electron added: -0.0001 meV
-- SiO2 molecule
code energy, no hole: -62.80129 hartree
code energy, hole at A: -67.68953 hartree
code energy, hole at B: -67.70347 hartree
all-electron energy, no hole: -437.61222 hartree
all-electron energy, hole at A: -417.66130 hartree
all-electron energy, hole at B: -417.67534 hartree
code difference A, no constant: -133.016 eV
code difference B, no constant: -133.395 eV
atom-referenced difference A: -7.878 eV
atom-referenced difference B: -8.257 eV
binding energy A, code + constant: 542.875 eV
binding energy A, all-electron: 542.892 eV
binding energy B, code + constant: 542.495 eV
binding energy B, all-electron: 542.510 eV
shift A minus B, code only: 0.3794 eV
shift A minus B, all-electron: 0.3818 eV
ion-ion part of shift A minus B: 4.518 eV
valence gap, no hole: 3.03 eV
valence gap, hole at A: 2.24 eV
valence gap, hole at B: 3.12 eV
core-tail energy, Si-O(A), no hole: 4.6550 meV
core-tail energy, Si-O(B), no hole: 2.8804 meV
core-tail part of binding energy A: 0.8334 meV
core-tail part of shift A minus B: 0.3362 meV
largest total core-tail energy: 3.1e-04 hartree
largest smoothing defect, model: 4.8e-12 hartree
```
